# Shot-Noise-Limited SNR When Pixel Pitch Is Halved, with Read-Noise Correction: a program that tests the result

```python
"""
Result under test: at fixed irradiance, exposure time and quantum efficiency,
halving the pixel pitch halves the shot-noise-limited signal-to-noise ratio.
  N   = mean electrons per pixel = efficiency * irradiance * time * pitch^2
        / photon energy
  SNR = N / sqrt(N + read_noise^2), which is sqrt(N) without read noise
The formulas are compared with explicit binomial sums and with a simulation
that scatters a fixed number of photons at random over a patch of pixels.
"""
import numpy as np
from scipy.constants import hbar, c, pi
from scipy.optimize import brentq
from scipy.stats import binom

wavelength = 550e-9      # m
irradiance = 0.01        # W/m^2
exposure_time = 0.01     # s
efficiency = 0.6         # electrons per photon on the whole pixel area
large_pitch = 2e-6       # m
small_pitch = large_pitch / 2
read_noise = 2.0         # electrons, standard deviation per pixel read
dim_factor = 0.01        # irradiance of the dim case relative to the bright
photon_energy = 2 * pi * hbar * c / wavelength
rng = np.random.default_rng(12345)


def mean_electrons(light, pitch):
    return efficiency * light * exposure_time * pitch**2 / photon_energy


def snr_formula(electrons, noise=0.0):
    return electrons / np.sqrt(electrons + noise**2)


def loss_formula(electrons, noise):
    return 2 * np.sqrt((electrons + 4 * noise**2) / (electrons + noise**2))


def close(a, b, tolerance):
    return abs(a / b - 1) < tolerance


def binomial_moments(photons, probability):
    """Mean and standard deviation by summing over the distribution."""
    centre = photons * probability
    width = 12 * np.sqrt(centre) + 20
    k = np.arange(max(0, int(centre - width)), int(centre + width))
    weight = binom.pmf(k, photons, probability)
    mean = np.sum(k * weight)
    return mean, np.sqrt(np.sum((k - mean)**2 * weight))


def expose_patch(light, side):
    """Electron counts in small pixels; side = large pixels along an edge."""
    edge = side * large_pitch
    photons = round(light * exposure_time * edge**2 / photon_energy)
    converted = np.count_nonzero(rng.random(photons) < efficiency)
    cells = 2 * side
    column = (rng.random(converted) * edge / small_pitch).astype(np.int64)
    row = (rng.random(converted) * edge / small_pitch).astype(np.int64)
    column = np.minimum(column, cells - 1)
    row = np.minimum(row, cells - 1)
    counts = np.bincount(row * cells + column, minlength=cells**2)
    return counts.reshape(cells, cells)


def sum_two_by_two(image):
    half = image.shape[0] // 2
    return image.reshape(half, 2, half, 2).sum(axis=(1, 3))


def measured_snr(image):
    return image.mean() / image.std()


n_large = mean_electrons(irradiance, large_pitch)
n_small = mean_electrons(irradiance, small_pitch)
snr_large, snr_small = snr_formula(n_large), snr_formula(n_small)

# Counting statistics from explicit sums, for a patch of 10^4 large pixels.
patch_pixels = 10**4
patch_photons = round(irradiance * exposure_time * patch_pixels
                      * large_pitch**2 / photon_energy)
mean_l, std_l = binomial_moments(patch_photons, efficiency / patch_pixels)
mean_s, std_s = binomial_moments(patch_photons,
                                 efficiency / (4 * patch_pixels))
# The finite patch changes the variance by less than one part in 10^4.
assert close(std_l, np.sqrt(n_large), 1e-4)
assert close(std_s, np.sqrt(n_small), 1e-4)
sum_loss = (mean_l / std_l) / (mean_s / std_s)
assert close(sum_loss, 2, 1e-4)

# Bright simulation: 10^4 large pixels fix the spread to about 0.7 percent.
bright = expose_patch(irradiance, 100)
bright_large = sum_two_by_two(bright)
sim_large, sim_small = measured_snr(bright_large), measured_snr(bright)
assert close(bright_large.mean(), n_large, 0.005)
assert close(bright.mean(), n_small, 0.005)
assert close(sim_large, snr_large, 0.03)
assert close(sim_small, snr_small, 0.03)
assert close(sim_large / sim_small, 2, 0.03)
# 20000 neighbour pairs: the sampling error of the correlation is 0.007.
correlation = np.corrcoef(bright[:, 0::2].ravel(),
                          bright[:, 1::2].ravel())[0, 1]
assert abs(correlation) < 0.03

# Dim simulation with read noise; sampling errors are a few parts in 1000.
dim_light = dim_factor * irradiance
d_large = mean_electrons(dim_light, large_pitch)
d_small = mean_electrons(dim_light, small_pitch)
dim = expose_patch(dim_light, 400)
dim_large_counts = sum_two_by_two(dim)
small_read = dim + rng.normal(0, read_noise, dim.shape)
large_read = dim_large_counts + rng.normal(0, read_noise,
                                          dim_large_counts.shape)
dim_sim_large = measured_snr(large_read)
dim_sim_small = measured_snr(small_read)
dim_sim_summed = measured_snr(sum_two_by_two(small_read))
dim_snr_large = snr_formula(d_large, read_noise)
dim_snr_small = snr_formula(d_small, read_noise)
dim_snr_summed = d_large / np.sqrt(d_large + 4 * read_noise**2)
dim_loss = loss_formula(d_large, read_noise)
assert close(dim_sim_large, dim_snr_large, 0.02)
assert close(dim_sim_small, dim_snr_small, 0.02)
assert close(dim_sim_summed, dim_snr_summed, 0.02)
assert close(dim_sim_large / dim_sim_small, dim_loss, 0.02)


# Range of validity: root of the directly computed ratio, and both limits.
def direct_loss(electrons):
    return (snr_formula(electrons, read_noise)
            / snr_formula(electrons / 4, read_noise))


excess = 1.05
threshold = read_noise**2 * (4 - excess**2) / (excess**2 - 1)
root = brentq(lambda n: direct_loss(n) - 2 * excess, 1, 1e5)
assert close(threshold, root, 1e-8)
assert close(direct_loss(1e-6), 4, 1e-5)
assert close(direct_loss(1e8), 2, 1e-5)
bright_loss = loss_formula(n_large, read_noise)
assert close(bright_loss, direct_loss(n_large), 1e-12)

print("INPUTS")
print(f"wavelength: {wavelength*1e9:.0f} nm")
print(f"irradiance, bright case: {irradiance:.2f} W/m^2")
print(f"irradiance, dim case: {dim_light:.4f} W/m^2")
print(f"exposure time: {exposure_time*1e3:.0f} ms")
print(f"quantum efficiency: {efficiency:.1f}")
print(f"large pitch: {large_pitch*1e6:.0f} um")
print(f"small pitch: {small_pitch*1e6:.0f} um")
print(f"read noise: {read_noise:.0f} electrons")
print("BRIGHT CASE, SHOT NOISE ONLY")
print(f"photon energy: {photon_energy:.3e} J")
print(f"photons on large pixel: {n_large/efficiency:.0f}")
print(f"photons on small pixel: {n_small/efficiency:.0f}")
print(f"electrons, large pixel: {n_large:.1f}")
print(f"electrons, small pixel: {n_small:.1f}")
print(f"shot noise, large pixel: {np.sqrt(n_large):.2f} electrons")
print(f"shot noise, small pixel: {np.sqrt(n_small):.2f} electrons")
print(f"SNR, large pixel: {snr_large:.2f}")
print(f"SNR, small pixel: {snr_small:.2f}")
print(f"SNR loss factor: {snr_large/snr_small:.3f}")
print(f"SNR loss: {20*np.log10(snr_large/snr_small):.2f} dB")
print(f"loss factor from binomial sums: {sum_loss:.5f}")
print(f"simulated SNR, large pixel: {sim_large:.2f}")
print(f"simulated SNR, small pixel: {sim_small:.2f}")
print(f"simulated loss factor: {sim_large/sim_small:.3f}")
print(f"simulated neighbour correlation: {correlation:.4f}")
print("WITH READ NOISE")
print(f"bright case, loss factor: {bright_loss:.3f}")
print(f"dim case, electrons, large pixel: {d_large:.2f}")
print(f"dim case, electrons, small pixel: {d_small:.2f}")
print(f"dim case, SNR, large pixel: {dim_snr_large:.3f}")
print(f"dim case, SNR, small pixel: {dim_snr_small:.3f}")
print(f"dim case, loss factor: {dim_loss:.3f}")
print(f"dim case, simulated loss: {dim_sim_large/dim_sim_small:.3f}")
print(f"dim case, SNR, four small pixels summed: {dim_snr_summed:.3f}")
print(f"dim case, simulated SNR of that sum: {dim_sim_summed:.3f}")
print(f"large-pixel electrons for loss within 5%: {threshold:.0f}")
print(f"same threshold over read noise squared: "
      f"{threshold/read_noise**2:.1f}")
print("every check passed")
```

Output:

```
INPUTS
wavelength: 550 nm
irradiance, bright case: 0.01 W/m^2
irradiance, dim case: 0.0001 W/m^2
exposure time: 10 ms
quantum efficiency: 0.6
large pitch: 2 um
small pitch: 1 um
read noise: 2 electrons
BRIGHT CASE, SHOT NOISE ONLY
photon energy: 3.612e-19 J
photons on large pixel: 1108
photons on small pixel: 277
electrons, large pixel: 664.5
electrons, small pixel: 166.1
shot noise, large pixel: 25.78 electrons
shot noise, small pixel: 12.89 electrons
SNR, large pixel: 25.78
SNR, small pixel: 12.89
SNR loss factor: 2.000
SNR loss: 6.02 dB
loss factor from binomial sums: 2.00005
simulated SNR, large pixel: 26.02
simulated SNR, small pixel: 12.88
simulated loss factor: 2.021
simulated neighbour correlation: -0.0075
WITH READ NOISE
bright case, loss factor: 2.018
dim case, electrons, large pixel: 6.65
dim case, electrons, small pixel: 1.66
dim case, SNR, large pixel: 2.037
dim case, SNR, small pixel: 0.698
dim case, loss factor: 2.917
dim case, simulated loss: 2.919
dim case, SNR, four small pixels summed: 1.396
dim case, simulated SNR of that sum: 1.405
large-pixel electrons for loss within 5%: 113
same threshold over read noise squared: 28.3
every check passed
```
